# Does Hafnia Donate the Oxygen That Grows Interfacial Silica?: verification in Python

```python
"""
Result under test: if a closed 2 nm HfO2 film supplied all oxygen in 0.5 nm
of new SiO2, its mean composition would be near HfO1.6. Replenishment can keep
it at HfO2 although most oxygen atoms reaching SiO2 began in the film.

Symbols: x = oxygen atoms per Hf; demand = O atoms per area in new SiO2;
q = demand / oxygen initially in film; y = fraction of O sites vacant;
cost = energy to move one O from HfO2 to SiO2, leaving a neutral vacancy.
Material parameters are rough typical values. Internal units are SI.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import gammaln, logsumexp

NM = 1e-9
EV = const.e
KB = const.k
TORR = const.torr
M_O, M_SI, M_HF = 15.999e-3, 28.085e-3, 178.49e-3  # kg/mol
M_SILICA = M_SI + 2 * M_O
M_HAFNIA = M_HF + 2 * M_O

rho_silica, rho_hafnia = 2200.0, 9700.0
t_silica, t_hafnia = 0.5 * NM, 2.0 * NM
temperature = 1273.0


def unit_density(mass_density, molar_mass):
    return mass_density * const.N_A / molar_mass


def final_x(thickness, returned=0.0, rho_s=rho_silica, rho_h=rho_hafnia):
    oxygen = 2 * unit_density(rho_s, M_SILICA) * t_silica
    hafnium = unit_density(rho_h, M_HAFNIA) * thickness
    return 2 - (1 - returned) * oxygen / hafnium


n_silica = unit_density(rho_silica, M_SILICA)
n_hafnia = unit_density(rho_hafnia, M_HAFNIA)
demand = 2 * n_silica * t_silica
hf_area = n_hafnia * t_hafnia
q = demand / (2 * hf_area)
x_closed = final_x(t_hafnia)


# Grow silica one formula unit at a time on a finite patch and count atoms.
def counted_x(thickness, returned_per_unit):
    area = (30 * NM) ** 2
    hf_count = round(rho_hafnia * area * thickness / (M_HAFNIA / const.N_A))
    oxygen_count = 2 * hf_count
    grown_mass = 0.0
    target_mass = rho_silica * area * t_silica
    while grown_mass < target_mass:
        grown_mass += M_SILICA / const.N_A
        oxygen_count += returned_per_unit - 2
    return oxygen_count / hf_count


for thickness in (2 * NM, 3 * NM, 5 * NM):
    for returned_atoms in (0, 1, 2):
        counted = counted_x(thickness, returned_atoms)
        assert abs(counted - final_x(thickness, returned_atoms / 2)) < 2e-4
assert abs(x_closed - 1.6) < 0.03

x_low = final_x(t_hafnia, rho_s=2300.0, rho_h=8500.0)
x_high = final_x(t_hafnia, rho_s=2200.0, rho_h=10000.0)
assert x_low < x_closed < x_high
excess_x = 0.05
silica_from_excess = excess_x * hf_area / (2 * n_silica)


# Neutral vacancies: compare site occupation with an explicit canonical sum.
vacancy_energy, silica_gain = 6.0 * EV, 4.7 * EV
cost = vacancy_energy - silica_gain


def vacancy_fraction(energy):
    return 1 / (1 + math.exp(energy / (KB * temperature)))


def summed_vacancy_fraction(energy, sites=3000):
    n = np.arange(sites + 1)
    log_weight = (gammaln(sites + 1) - gammaln(n + 1)
                  - gammaln(sites - n + 1) - n * energy / (KB * temperature))
    probability = np.exp(log_weight - logsumexp(log_weight))
    return float(np.dot(n, probability) / sites)


required_cost = KB * temperature * math.log((1 - q) / q)
low_cost = cost - 0.5 * EV
for energy in (cost, low_cost):
    direct = summed_vacancy_fraction(energy)
    assert abs(direct / vacancy_fraction(energy) - 1) < 1e-6
assert abs(summed_vacancy_fraction(required_cost) / q - 1) < 1e-6
y_neutral = vacancy_fraction(cost)
y_low = vacancy_fraction(low_cost)
silica_neutral = t_silica * y_neutral / q
silica_low = t_silica * y_low / q
assert silica_low < 0.01 * t_silica


# Charged vacancies: uniform positive film charge, electrons in silicon.
eps_silica, eps_hafnia = 3.9 * const.epsilon_0, 20 * const.epsilon_0
breakdown_field = 15e8  # V/m, rough thin-silica limit
sheet_charge = 2 * const.e * demand
field_silica = sheet_charge / eps_silica
field_hafnia = sheet_charge / eps_hafnia
potential_drop = sheet_charge * (t_silica / eps_silica
                                 + t_hafnia / (2 * eps_hafnia))
charged_limit = eps_silica * breakdown_field / (2 * const.e)
silica_charged = charged_limit / (2 * n_silica)

cells_s, cells_h = 50, 200
cells = cells_s + cells_h
step = t_silica / cells_s
eps_face = np.r_[np.full(cells_s, eps_silica), np.full(cells_h, eps_hafnia)]
node_charge = np.zeros(cells)
node_charge[cells_s - 1:] = sheet_charge / cells_h
node_charge[cells_s - 1] /= 2
node_charge[-1] /= 2
band = np.zeros((3, cells))
band[1] = eps_face + np.r_[eps_face[1:], 0.0]
band[0, 1:] = -eps_face[1:]
band[2, :-1] = -eps_face[1:]
potential = solve_banded((1, 1), band, node_charge * step)
assert abs(potential[-1] / potential_drop - 1) < 1e-8
assert abs(potential[0] / step / field_silica - 1) < 1e-8
hafnia_edge_field = ((potential[cells_s] - potential[cells_s - 1]) / step)
assert abs(hafnia_edge_field / field_hafnia - 1) < 0.005  # half-cell offset
assert silica_charged < 0.02 * t_silica


# Origin of delivered atoms when each vacancy is refilled from outside.
def original_fraction(width, layers, deliveries, seed):
    rng = random.Random(seed)
    original = [[[True] * width for _ in range(width)] for _ in range(layers)]
    delivered_original = 0
    for _ in range(deliveries):
        z, i, j = 0, rng.randrange(width), rng.randrange(width)
        delivered_original += original[z][i][j]
        while True:
            direction = int(6 * rng.random())
            a, b, c = z, i, j
            if direction == 0:
                a += 1
            elif direction == 1:
                a -= 1
            elif direction == 2:
                b = (b + 1) % width
            elif direction == 3:
                b = (b - 1) % width
            elif direction == 4:
                c = (c + 1) % width
            else:
                c = (c - 1) % width
            if a < 0:
                continue
            if a == layers:
                original[z][i][j] = False
                break
            original[z][i][j] = original[a][b][c]
            z, i, j = a, b, c
    return delivered_original / deliveries


mixed_original = (1 - math.exp(-q)) / q
generator = np.random.default_rng(41)
pool_size = 400000
picks = round(q * pool_size)
pool_original = len(np.unique(generator.integers(pool_size, size=picks))) / picks
assert abs(pool_original - mixed_original) < 0.005  # random sampling error
single_file = original_fraction(1, 8, 8, 3)
assert single_file == 1.0
width, layers = 20, 8
deliveries = round(q * width ** 2 * layers)
walk_original = float(np.mean([
    original_fraction(width, layers, deliveries, seed) for seed in range(6)]))
assert mixed_original < walk_original < single_file


# Trace O2 supply: check the impingement formula by a velocity integral.
gas_temperature, supply_time, uptake = 300.0, 10.0, 1e-3
mass_o2 = 2 * M_O / const.N_A
flux_per_pressure = 1 / math.sqrt(2 * math.pi * mass_o2 * KB * gas_temperature)
speed_scale = math.sqrt(KB * gas_temperature / mass_o2)
mean_inward = speed_scale * quad(
    lambda u: u * math.exp(-u * u / 2) / math.sqrt(2 * math.pi), 0, np.inf)[0]
assert abs(mean_inward / (KB * gas_temperature) / flux_per_pressure - 1) < 1e-7
supply_pressure = demand / (2 * uptake * supply_time * flux_per_pressure)

print(f"Silica density (rough input): {rho_silica/1000:.1f} g/cm3")
print(f"Hafnia density (rough input): {rho_hafnia/1000:.1f} g/cm3")
print(f"Molar mass SiO2: {M_SILICA*1000:.3f} g/mol")
print(f"Molar mass HfO2: {M_HAFNIA*1000:.3f} g/mol")
print(f"New silica thickness: {t_silica/NM:.1f} nm")
print(f"Initial hafnia thickness: {t_hafnia/NM:.1f} nm")
print(f"SiO2 unit density: {n_silica/1e6:.3e} cm^-3")
print(f"HfO2 unit density: {n_hafnia/1e6:.3e} cm^-3")
print(f"Oxygen demand: {demand/1e4:.3e} atoms/cm2")
print(f"Hf in film: {hf_area/1e4:.3e} atoms/cm2")
print(f"Oxygen initially in film: {2*hf_area/1e4:.3e} atoms/cm2")
print(f"Fraction of film oxygen demanded, q: {q:.4f}")
print(f"Closed-film x: {x_closed:.3f} O/Hf")
print(f"Half-replenished x: {final_x(t_hafnia, 0.5):.3f} O/Hf")
print(f"Closed 3 nm film x: {final_x(3*NM):.3f} O/Hf")
print(f"Closed 5 nm film x: {final_x(5*NM):.3f} O/Hf")
print(f"x for densities SiO2 2.3, HfO2 8.5 g/cm3: {x_low:.3f} O/Hf")
print(f"x for densities SiO2 2.2, HfO2 10.0 g/cm3: {x_high:.3f} O/Hf")
print(f"Chosen initial excess: {excess_x:.2f} O/Hf")
print(f"Silica from that excess: {silica_from_excess/NM:.3f} nm")
print(f"Anneal temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {KB*temperature/EV:.4f} eV")
print(f"Neutral vacancy energy (rough input): {vacancy_energy/EV:.1f} eV")
print(f"Silica energy gain per O (rough input): {silica_gain/EV:.1f} eV")
print(f"Net transfer cost: {cost/EV:.1f} eV")
print(f"Equilibrium vacancy fraction: {y_neutral:.2e}")
print(f"Silica from neutral vacancies: {silica_neutral/NM:.2e} nm")
print(f"Lower trial cost: {low_cost/EV:.1f} eV")
print(f"Vacancy fraction at lower cost: {y_low:.2e}")
print(f"Silica at lower cost: {silica_low/NM:.2e} nm")
print(f"Cost that would permit closed-film x: {required_cost/EV:.3f} eV")
print(f"Relative permittivity SiO2: {eps_silica/const.epsilon_0:.1f}")
print(f"Relative permittivity HfO2: {eps_hafnia/const.epsilon_0:.1f}")
print(f"Charge if all vacancies are 2+: {sheet_charge*100:.1f} uC/cm2")
print(f"Resulting silica field: {field_silica/1e8:.0f} MV/cm")
print(f"Resulting peak hafnia field: {field_hafnia/1e8:.0f} MV/cm")
print(f"Resulting potential drop: {potential_drop:.0f} V")
print(f"Silica breakdown field (rough input): {breakdown_field/1e8:.0f} MV/cm")
print(f"Charged vacancies at breakdown: {charged_limit/1e4:.2e} cm^-2")
print(f"Silica from charged vacancies: {silica_charged/NM:.4f} nm")
print(f"Original-atom share, single file: {100*single_file:.1f} %")
print(f"Original-atom share, vacancy walk: {100*walk_original:.1f} %")
print(f"Original-atom share, well mixed: {100*mixed_original:.1f} %")
print(f"Vacancy-walk lattice layers: {layers}")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Chosen supply time: {supply_time:.0f} s")
print(f"Chosen O2 uptake probability: {uptake:.1e}")
print(f"O2 pressure needed at film surface (impingement only): {supply_pressure/TORR:.2e} Torr")
print(f"Lower bound on O2 share in 1 atm gas (depletion ignored): {supply_pressure/const.atm*1e6:.2f} ppm")
print("finished without a failed check")
```

Running it gives:

```
Silica density (rough input): 2.2 g/cm3
Hafnia density (rough input): 9.7 g/cm3
Molar mass SiO2: 60.083 g/mol
Molar mass HfO2: 210.488 g/mol
New silica thickness: 0.5 nm
Initial hafnia thickness: 2.0 nm
SiO2 unit density: 2.205e+22 cm^-3
HfO2 unit density: 2.775e+22 cm^-3
Oxygen demand: 2.205e+15 atoms/cm2
Hf in film: 5.550e+15 atoms/cm2
Oxygen initially in film: 1.110e+16 atoms/cm2
Fraction of film oxygen demanded, q: 0.1986
Closed-film x: 1.603 O/Hf
Half-replenished x: 1.801 O/Hf
Closed 3 nm film x: 1.735 O/Hf
Closed 5 nm film x: 1.841 O/Hf
x for densities SiO2 2.3, HfO2 8.5 g/cm3: 1.526 O/Hf
x for densities SiO2 2.2, HfO2 10.0 g/cm3: 1.615 O/Hf
Chosen initial excess: 0.05 O/Hf
Silica from that excess: 0.063 nm
Anneal temperature: 1273 K
Thermal energy kT: 0.1097 eV
Neutral vacancy energy (rough input): 6.0 eV
Silica energy gain per O (rough input): 4.7 eV
Net transfer cost: 1.3 eV
Equilibrium vacancy fraction: 7.13e-06
Silica from neutral vacancies: 1.80e-05 nm
Lower trial cost: 0.8 eV
Vacancy fraction at lower cost: 6.80e-04
Silica at lower cost: 1.71e-03 nm
Cost that would permit closed-film x: 0.153 eV
Relative permittivity SiO2: 3.9
Relative permittivity HfO2: 20.0
Charge if all vacancies are 2+: 706.6 uC/cm2
Resulting silica field: 2046 MV/cm
Resulting peak hafnia field: 399 MV/cm
Resulting potential drop: 142 V
Silica breakdown field (rough input): 15 MV/cm
Charged vacancies at breakdown: 1.62e+13 cm^-2
Silica from charged vacancies: 0.0037 nm
Original-atom share, single file: 100.0 %
Original-atom share, vacancy walk: 99.8 %
Original-atom share, well mixed: 90.7 %
Vacancy-walk lattice layers: 8
Gas temperature: 300 K
Chosen supply time: 10 s
Chosen O2 uptake probability: 1.0e-03
O2 pressure needed at film surface (impingement only): 3.08e-04 Torr
Lower bound on O2 share in 1 atm gas (depletion ignored): 0.40 ppm
finished without a failed check
```
